\section*{Singlet--doublet (0--$\pi$) boundary of a quantum dot in the large-gap limit}

\textbf{Problem.} A dot with one spin-degenerate level is tunnel-coupled to superconducting leads. For a gap $\Delta\to\infty$, find (a) the self-energy due to the leads, (b) the effective dot Hamiltonian, (c) its spectrum, (d) the condition for a doublet ground state, (e) the one-particle excitation energies at zero temperature, and (f) the numbers for a dot strongly coupled to one lead.

\subsection*{Premises and conventions}

Energies are measured from the common chemical potential of the leads, and there is no magnetic field. The Hamiltonian is $H=H_D+\sum_j(H_j+H_{T,j})$ with
\begin{equation}
H_D=\varepsilon\,(n_\uparrow+n_\downarrow)+U n_\uparrow n_\downarrow ,\qquad n_\sigma=d_\sigma^\dagger d_\sigma ,\qquad U>0 ,
\end{equation}
\begin{equation}
H_j=\sum_{k\sigma}\xi_k c^\dagger_{jk\sigma}c_{jk\sigma}-\sum_k\left(\Delta e^{i\phi_j}c^\dagger_{jk\uparrow}c^\dagger_{j,-k\downarrow}+\text{h.c.}\right),
\end{equation}
\begin{equation}
H_{T,j}=t_j\sum_{k\sigma}\left(c^\dagger_{jk\sigma}d_\sigma+\text{h.c.}\right),\qquad t_j\ \text{real}.
\end{equation}
The arrows label a time-reversed pair of states, and tunnelling conserves this label. Each lead has a constant normal-state density of states $\nu_j$ per spin in an infinitely wide band symmetric about $\xi=0$, with $\xi_{-k}=\xi_k$. The hybridisation is defined as
\begin{equation}
\Gamma_j=\pi\nu_j t_j^2,\qquad \Gamma=\sum_j\Gamma_j .
\end{equation}
With this convention $\Gamma$ is the half width at half maximum of the noninteracting level when the leads are normal. The limit $\Delta\to\infty$ is taken after the wide-band limit, at fixed $\Gamma$, $U$ and $\varepsilon$.

\subsection*{(a) Self-energy due to the leads}

Define the Nambu spinors $\Psi_{jk}=(c_{jk\uparrow},c^\dagger_{j,-k\downarrow})^T$ and $D=(d_\uparrow,d^\dagger_\downarrow)^T$. Up to a constant, $H_j=\sum_k\Psi^\dagger_{jk}h_{jk}\Psi_{jk}$ with
\begin{equation}
h_{jk}=\begin{pmatrix}\xi_k&-\Delta e^{i\phi_j}\\-\Delta e^{-i\phi_j}&-\xi_k\end{pmatrix},\qquad h_{jk}^2=(\xi_k^2+\Delta^2)\,\mathbf 1 .
\end{equation}
Reordering $c^\dagger_{j,-k\downarrow}d_\downarrow=-d_\downarrow c^\dagger_{j,-k\downarrow}$ gives a minus sign in the lower component, so that
\begin{equation}
H_{T,j}=t_j\sum_k\left(\Psi^\dagger_{jk}\tau_zD+D^\dagger\tau_z\Psi_{jk}\right).
\end{equation}

The leads are quadratic, so they can be integrated out by a Gaussian integral even though the dot is interacting. This adds $\sum_\omega \bar D\,\Sigma(i\omega)D$ to the dot action, where $\omega$ is a fermionic Matsubara frequency in energy units. The leads are not coupled directly to each other, so their contributions add: $\Sigma=\sum_j\Sigma_j$ with
\begin{equation}
\Sigma_j(i\omega)=t_j^2\sum_k\tau_z\,(i\omega-h_{jk})^{-1}\tau_z .
\end{equation}
The property of $h_{jk}^2$ gives the inverse
\begin{equation}
(i\omega-h_{jk})^{-1}=-\frac{i\omega+h_{jk}}{\omega^2+\xi_k^2+\Delta^2}.
\end{equation}
Conjugation by $\tau_z$ reverses the sign of the off-diagonal elements. The sum over $k$ becomes $\nu_j\int d\xi$; the terms odd in $\xi$ cancel, and the even terms follow from
\begin{equation}
\int_{-\infty}^{\infty}\frac{d\xi}{\xi^2+\omega^2+\Delta^2}=\frac{\pi}{\sqrt{\omega^2+\Delta^2}} .
\end{equation}
Therefore
\begin{equation}
\Sigma_j(i\omega)=-\frac{\Gamma_j}{\sqrt{\omega^2+\Delta^2}}
\begin{pmatrix}i\omega&\Delta e^{i\phi_j}\\ \Delta e^{-i\phi_j}&i\omega\end{pmatrix}.
\label{eq:sigma}
\end{equation}

\subsection*{(b) Effective Hamiltonian}

The diagonal part of \eqref{eq:sigma}, summed over the leads, has modulus at most $(\Gamma/\Delta)|\omega|$. It therefore vanishes relative to the bare term $i\omega$ when $\Delta\to\infty$. At fixed $\omega$ the off-diagonal part tends to a constant:
\begin{equation}
\Sigma_j\to-\Gamma_j\begin{pmatrix}0&e^{i\phi_j}\\e^{-i\phi_j}&0\end{pmatrix}.
\end{equation}
This limit is Hermitian and independent of frequency, so it acts as a term in a Hamiltonian. Since $D_1^\dagger D_2=d_\uparrow^\dagger d_\downarrow^\dagger$, that term is $-\sum_j\Gamma_j(e^{i\phi_j}d_\uparrow^\dagger d_\downarrow^\dagger+\text{h.c.})$.

\emph{Two equal leads.} With $\Gamma_j=\Gamma/2$ and phases $\pm\phi/2$,
\begin{equation}
\Gamma_\phi=\frac{\Gamma}{2}\left(e^{i\phi/2}+e^{-i\phi/2}\right)=\Gamma\cos\frac{\phi}{2}.
\end{equation}

\emph{One lead.} The substitution $d_\sigma\to e^{i\phi_1/2}d_\sigma$ removes the phase and leaves $H_D$ unchanged. The pairing amplitude is then $\Gamma$, so $\Gamma_\phi$ is replaced by $\Gamma$ in all that follows.

In both cases
\begin{equation}
H_{\rm eff}=\varepsilon\,(n_\uparrow+n_\downarrow)+Un_\uparrow n_\downarrow-\Gamma_\phi\left(d_\uparrow^\dagger d_\downarrow^\dagger+d_\downarrow d_\uparrow\right).
\label{eq:heff}
\end{equation}

\subsection*{(c) Spectrum}

The pairing term changes the electron number by two, so $H_{\rm eff}$ conserves parity.

\emph{Odd sector.} On $|\uparrow\rangle$ and $|\downarrow\rangle$ the pairing term gives zero, because one state is already filled and the other is empty. Both states have the energy
\begin{equation}
E_D=\varepsilon ,
\end{equation}
and they form the doublet.

\emph{Even sector.} In the basis $|0\rangle$, $|2\rangle=d_\uparrow^\dagger d_\downarrow^\dagger|0\rangle$,
\begin{equation}
H_{\rm even}=\begin{pmatrix}0&-\Gamma_\phi\\-\Gamma_\phi&2\varepsilon+U\end{pmatrix}.
\end{equation}
With the abbreviations
\begin{equation}
\delta=\varepsilon+\frac U2,\qquad R=\sqrt{\delta^2+\Gamma_\phi^2},
\end{equation}
the characteristic equation $E^2-2\delta E-\Gamma_\phi^2=0$ has the roots
\begin{equation}
E_\pm=\delta\pm R .
\end{equation}
The eigenstates $|\pm\rangle=u_\pm|0\rangle+v_\pm|2\rangle$ are spin singlets.

\subsection*{(d) Ground state}

The lower singlet competes with the doublet. Their energy difference is
\begin{equation}
E_--E_D=\varepsilon+\frac U2-R-\varepsilon=\frac U2-R .
\end{equation}
The doublet is the ground state if and only if this difference is positive:
\begin{equation}
\boxed{\ \frac U2>\sqrt{\left(\varepsilon+\frac U2\right)^2+\Gamma_\phi^2}\ }
\label{eq:boundary}
\end{equation}
Equality defines the boundary, a circle of radius $U/2$ in the plane of $\delta$ and $\Gamma_\phi$. Two consequences follow.

\begin{itemize}
\item If $|\Gamma_\phi|>U/2$, the ground state is a singlet for every level position $\varepsilon$.
\item For two equal leads with $|\delta|<U/2$ and $\Gamma^2>U^2/4-\delta^2$, the ground state changes with phase. It is a doublet for $\phi_c<\phi<2\pi-\phi_c$, where $0<\phi_c<\pi$ and
\begin{equation}
\cos^2\frac{\phi_c}{2}=\frac{U^2/4-\delta^2}{\Gamma^2}.
\end{equation}
\end{itemize}

\subsection*{(e) One-particle excitations at zero temperature}

Adding or removing one electron changes the parity, so each such transition connects the doublet with a singlet. For $\Gamma_\phi\neq0$ both $u_\pm$ and $v_\pm$ are nonzero, because the off-diagonal element of $H_{\rm even}$ excludes $|0\rangle$ and $|2\rangle$ as eigenstates. Since $d_\uparrow|\uparrow\rangle=|0\rangle$ and $d_\downarrow^\dagger|\uparrow\rangle=-|2\rangle$, both singlets are reached from the doublet by removal as well as by addition. The reverse transitions are allowed too.

\emph{Doublet ground state}, $R<U/2$. There are two excitation energies:
\begin{equation}
E_\pm-E_D=\frac U2\pm R .
\end{equation}

\emph{Singlet ground state}, $R>U/2$. The one-particle excitation leads to the doublet and costs
\begin{equation}
E_D-E_-=R-\frac U2 .
\label{eq:singletexc}
\end{equation}
The energy $R+U/2=E_+-E_D$ now belongs to a transition that starts from the excited doublet, so it is absent from the zero-temperature spectrum. The transition from $|-\rangle$ to $|+\rangle$ costs $2R$ and conserves parity, so it is not a one-particle excitation.

The energy $|R-U/2|$ occurs on both sides of the boundary and vanishes on it.

\subsection*{(f) Numerical illustration: one strongly coupled lead}

Consider a model of an InSb dot coupled to one NbTiN lead, with the gap taken to infinity as above. The assumed parameters are $U=0.4$ meV, $\varepsilon=-0.15$ meV and $\Gamma=0.3$ meV; the results belong to this model and not to the materials. With one lead, $\Gamma_\phi$ is replaced by $\Gamma$, and
\begin{equation}
\delta=0.0500\ \text{meV},\qquad R=0.304\ \text{meV},\qquad \frac U2=0.200\ \text{meV}.
\end{equation}
Since $R>U/2$, condition \eqref{eq:boundary} fails and the ground state is the singlet. The three levels are
\begin{equation}
E_-=-0.254\ \text{meV},\qquad E_D=-0.15\ \text{meV},\qquad E_+=0.354\ \text{meV}.
\end{equation}
By \eqref{eq:singletexc} the one-particle excitation energy is
\begin{equation}
R-\frac U2=0.104\ \text{meV}.
\end{equation}
At this level position the boundary lies at the hybridisation
\begin{equation}
\Gamma_c=\sqrt{\frac{U^2}{4}-\delta^2}=0.194\ \text{meV},
\end{equation}
which is smaller than the assumed $\Gamma$. Because $\Gamma$ also exceeds $U/2$, no shift of $\varepsilon$ can produce a doublet ground state. The smallest excitation energy reached by shifting $\varepsilon$ occurs at $\delta=0$ and equals $\Gamma-U/2=0.100$ meV.